**Thermal subband spacing in a GaAs film**

The program tests $L_*=\pi\hbar\sqrt{3/(2mk_BT)}$, the thickness at which the first hard-wall subband spacing equals $k_BT$; here $m$ is the effective mass and $T$ the temperature. For $m=0.067$ electron masses and 300 K the output gives 25.52 nm. The program asserts that a root search on a finite-difference Hamiltonian reproduces this thickness, and that the formula also holds at another mass and temperature. Explicit sums over plane-wave states test the thermal wavelength and the subband populations. The finite-barrier matching condition is compared with a variable-mass grid, and the short formulas for barrier penetration and nonparabolicity are compared with full root searches. Barriers of 0.25 eV with an effective mass of 0.09 electron masses lower the thickness to 21.99 nm. For a uniformly tilted film, a sine basis and a grid are required to agree; the tilt roughly doubles the spacing at $10^{12}$ cm⁻². The material parameters are rough typical values, and the tilt is a size estimate, not a self-consistent potential.

## Verification by program

```python
"""Hard-wall film: the thickness at which the first subband spacing equals kT.

Result under test: L* = pi*hbar*sqrt(3/(2*m*kT)), about 25.5 nm for
m = 0.067 electron masses at T = 300 K.
Symbols: m effective mass, L film thickness, kT thermal energy,
c = hbar^2/(2m) in eV nm^2, E_n subband edges in eV, n = 1, 2, ...
The program also sizes finite barriers, nonparabolicity, a changed mass,
broadening, Fermi filling and band bending for the same film.
"""
import numpy as np
from scipy import constants as sc
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq

C_FREE = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18   # eV nm^2
K_B = sc.k / sc.e                                # eV/K

# Inputs; material values are rough typical ones
mass, temperature = 0.067, 300.0
barrier, barrier_mass = 0.25, 0.09               # eV, electron masses
alpha = 0.64                                     # 1/eV
warm_mass = 0.063
mobility = 8000.0                                # cm^2/Vs
permittivity = 12.9
sheet_densities = [1e11, 1e12]                   # 1/cm^2

kT = K_B * temperature
c = C_FREE / mass


def thickness_formula(m, T):
    """Closed formula for the thickness, in nm."""
    return np.pi * sc.hbar * np.sqrt(3 / (2 * m * sc.m_e * sc.k * T)) * 1e9


def grid_levels(L, c_film, points=1000, drop=0.0):
    """Two lowest levels of a hard-wall film with a linear potential drop."""
    h = L / (points + 1)
    z = h * np.arange(1, points + 1)
    diagonal = 2 * c_film / h**2 + drop * z / L
    off = np.full(points - 1, -c_film / h**2)
    return eigh_tridiagonal(diagonal, off, eigvals_only=True,
                            select='i', select_range=(0, 1))


def grid_thickness(m, T, points=1000):
    """Thickness found by root search on the discretized Hamiltonian."""
    def mismatch(L):
        low, high = grid_levels(L, C_FREE / m, points)
        return (high - low) / (K_B * T) - 1
    return brentq(mismatch, 5, 100, xtol=1e-9)


# Thickness from the formula and from diagonalization
L_star = thickness_formula(mass, temperature)
L_grid = grid_thickness(mass, temperature)
L_fine = grid_thickness(mass, temperature, 2000)
assert abs(L_fine / L_star - 1) < 1e-5           # grid error of order h^2
assert abs(L_fine - L_grid) < 1e-3
L_other = grid_thickness(0.2, 77.0)
assert abs(L_other / thickness_formula(0.2, 77.0) - 1) < 1e-5
E = c * (np.arange(1, 16) * np.pi / L_star)**2
assert np.allclose(grid_levels(L_star, c, 2000), E[:2], rtol=1e-5)

# Thermal wavelength and subband density from sums over plane waves
box = 300.0                                      # nm, periodic
k_line = 2 * np.pi * np.arange(-80, 81) / box
wavelength = sc.hbar * np.sqrt(2 * np.pi / (mass * sc.m_e * sc.k
                                            * temperature)) * 1e9
line_sum = np.exp(-c * k_line**2 / kT).sum()
assert abs(line_sum * wavelength / box - 1) < 1e-8
assert abs(L_star / wavelength - np.sqrt(3 * np.pi) / 2) < 1e-10

g = kT / (2 * np.pi * c)                         # 1/nm^2, both spins
plane_energy = c * (k_line[:, None]**2 + k_line[None, :]**2)


def subband_density(mu, edges):
    return g * np.log1p(np.exp((mu - edges) / kT))


def counted_density(mu, edge):
    x = (edge + plane_energy - mu) / kT
    return 2 * np.sum(1 / (np.exp(x) + 1)) / box**2


for mu in (-0.20, 0.03):
    for edge in E[:2]:
        counted = counted_density(mu, edge)
        assert abs(counted / subband_density(mu, edge) - 1) < 1e-6


def dilute_fraction(spacing_in_kT):
    n = np.arange(1, 30)
    return 1 / np.exp(-(n**2 - 1) * spacing_in_kT / 3).sum()


counts = np.array([counted_density(-0.30, edge) for edge in E])
assert abs(counts[0] / counts.sum() - dilute_fraction(1)) < 1e-4
assert abs(counts[1] / counts[0] - np.exp(-1)) < 1e-4
L_three = L_star / np.sqrt(3)
low, high = grid_levels(L_three, c, 2000)
assert abs((high - low) / (3 * kT) - 1) < 1e-5


def filled_fraction(density_cm2):
    target = density_cm2 * 1e-14
    mu = brentq(lambda u: subband_density(u, E).sum() - target, -0.5, 0.5)
    return subband_density(mu, E[0]) / target


fractions = [filled_fraction(N) for N in sheet_densities]

# Finite barriers: matching condition against a variable-mass grid
c_b = C_FREE / barrier_mass


def finite_level(L, n):
    def phase(energy):
        k = np.sqrt(energy / c)
        kappa = np.sqrt((barrier - energy) / c_b)
        ratio = k * barrier_mass / (kappa * mass)
        return k * L - n * np.pi + 2 * np.arctan(ratio)
    return brentq(phase, 1e-10, barrier * (1 - 1e-10), xtol=1e-14)


def finite_spacing(L):
    return finite_level(L, 2) - finite_level(L, 1)


def finite_grid_levels(L, intervals=400, outside=15.0):
    h = L / intervals
    side = int(np.ceil(outside / h))
    inside = np.r_[np.zeros(side), np.ones(intervals), np.zeros(side)] > 0
    c_cell = np.where(inside, c, c_b)
    v_cell = np.where(inside, 0.0, barrier)
    diagonal = ((c_cell[:-1] + c_cell[1:]) / h**2
                + (v_cell[:-1] + v_cell[1:]) / 2)
    return eigh_tridiagonal(diagonal, -c_cell[1:-1] / h**2,
                            eigvals_only=True, select='i',
                            select_range=(0, 1))


L_finite = brentq(lambda L: finite_spacing(L) - kT, 10, 40)
matched = [finite_level(L_finite, n) for n in (1, 2)]
assert np.allclose(finite_grid_levels(L_finite), matched, rtol=3e-4)
delta = (sc.hbar * np.sqrt(barrier_mass * sc.m_e)
         / (mass * sc.m_e * np.sqrt(2 * barrier * sc.e)) * 1e9)
assert abs(L_star - 2 * delta - L_finite) < 0.1  # low-level expansion

# Nonparabolic band: full root against the first-order change


def nonparabolic_spacing(L):
    x = c * (np.array([1, 2]) * np.pi / L)**2
    energy = (np.sqrt(1 + 4 * alpha * x) - 1) / (2 * alpha)
    return energy[1] - energy[0]


L_nonpar = brentq(lambda L: nonparabolic_spacing(L) - kT, 10, 40)
first_order = -5 / 6 * alpha * kT
assert abs(L_nonpar / L_star - 1 - first_order) < 5e-4

# Changed mass and broadening
L_warm = thickness_formula(warm_mass, temperature)
tau = mass * sc.m_e * mobility * 1e-4 / sc.e     # s
width = sc.hbar / tau / sc.e                     # eV

# Band bending: sine basis against grid for a uniform tilt


def sine_levels(drop, size=40):
    n = np.arange(1, size + 1)
    a, b = np.meshgrid(n, n, indexing='ij')
    position = np.eye(size) / 2
    odd = (a + b) % 2 == 1
    position[odd] = (-8 * a[odd] * b[odd]
                     / (np.pi**2 * (a[odd]**2 - b[odd]**2)**2))
    H = np.diag(c * (n * np.pi / L_star)**2) + drop * position
    return np.linalg.eigvalsh(H)[:2]


drops, tilted = [], []
for N in sheet_densities:
    drop = (sc.e * N * 1e4 * L_star * 1e-9
            / (2 * permittivity * sc.epsilon_0))   # eV
    by_sine = sine_levels(drop)
    by_grid = grid_levels(L_star, c, 2000, drop)
    assert np.allclose(by_sine, by_grid, rtol=1e-4)
    drops.append(drop)
    tilted.append(by_sine[1] - by_sine[0])

bohr = sc.physical_constants['Bohr radius'][0] * 1e9


def show(label, value, unit='', digits=3):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("Effective mass", mass, "m0")
show("Temperature", temperature, "K", 0)
show("Thermal energy kT", 1e3 * kT, "meV", 2)
show("hbar^2/(2 m0)", C_FREE, "eV nm^2", 5)
show("hbar^2/(2 m)", c, "eV nm^2", 4)
show("Spacing times L^2", 3 * np.pi**2 * c, "eV nm^2", 3)
show("Thickness L*, formula", L_star, "nm", 2)
show("Thickness L*, formula", L_star / bohr, "bohr", 0)
show("Thickness L*, grid of 2000 points", L_fine, "nm", 4)
print(f"Shift from 1000 to 2000 points: {L_fine - L_grid:.1e} nm")
show("First edge E1 at L*", 1e3 * E[0], "meV", 2)
show("Second edge E2 at L*", 1e3 * E[1], "meV", 2)
show("Thermal wavelength", wavelength, "nm", 2)
show("L* / thermal wavelength", L_star / wavelength)
show("Scaling test, m = 0.2 m0 and 77 K: L", L_other, "nm", 2)
print(f"Subband density scale g: {g * 1e14:.3e} 1/cm^2")
show("Dilute N2/N1 at L*", counts[1] / counts[0])
show("Dilute fraction in lowest subband at L*", dilute_fraction(1))
show("Thickness for spacing 3 kT", L_three, "nm", 2)
show("Dilute lowest fraction at 3 kT", dilute_fraction(3))
show("Barrier height, rough", barrier, "eV", 2)
show("Barrier mass, rough", barrier_mass, "m0", 2)
show("Penetration length delta per side", delta, "nm", 2)
show("L* - 2 delta", L_star - 2 * delta, "nm", 2)
show("Thickness with finite barriers, root", L_finite, "nm", 2)
show("Finite-barrier spacing at L*", 1e3 * finite_spacing(L_star),
     "meV", 2)
show("Nonparabolicity, rough", alpha, "1/eV", 2)
show("First-order thickness change", 100 * first_order, "percent", 2)
show("Thickness with nonparabolic band", L_nonpar, "nm", 2)
show("Room-temperature mass, rough", warm_mass, "m0")
show("Thickness with that mass", L_warm, "nm", 2)
show("Mobility, rough", mobility, "cm^2/Vs", 0)
show("Scattering time", tau * 1e12, "ps", 3)
show("Broadening hbar/tau", 1e3 * width, "meV", 2)
show("Relative permittivity, rough", permittivity, "", 1)
for N, part, drop, gap in zip(sheet_densities, fractions, drops, tilted):
    tag = f"At {N:.0e} 1/cm^2, "
    show(tag + "lowest fraction, flat film", part)
    show(tag + "potential drop", 1e3 * drop, "meV", 1)
    show(tag + "first spacing with tilt", 1e3 * gap, "meV", 2)
print("all tests passed")
```

Running it gives:

```
Effective mass: 0.067 m0
Temperature: 300 K
Thermal energy kT: 25.85 meV
hbar^2/(2 m0): 0.03810 eV nm^2
hbar^2/(2 m): 0.5687 eV nm^2
Spacing times L^2: 16.837 eV nm^2
Thickness L*, formula: 25.52 nm
Thickness L*, formula: 482 bohr
Thickness L*, grid of 2000 points: 25.5204 nm
Shift from 1000 to 2000 points: 3.9e-05 nm
First edge E1 at L*: 8.62 meV
Second edge E2 at L*: 34.47 meV
Thermal wavelength: 16.63 nm
L* / thermal wavelength: 1.535
Scaling test, m = 0.2 m0 and 77 K: L: 29.16 nm
Subband density scale g: 7.235e+11 1/cm^2
Dilute N2/N1 at L*: 0.368
Dilute fraction in lowest subband at L*: 0.692
Thickness for spacing 3 kT: 14.73 nm
Dilute lowest fraction at 3 kT: 0.952
Barrier height, rough: 0.25 eV
Barrier mass, rough: 0.09 m0
Penetration length delta per side: 1.75 nm
L* - 2 delta: 22.02 nm
Thickness with finite barriers, root: 21.99 nm
Finite-barrier spacing at L*: 19.96 meV
Nonparabolicity, rough: 0.64 1/eV
First-order thickness change: -1.38 percent
Thickness with nonparabolic band: 25.17 nm
Room-temperature mass, rough: 0.063 m0
Thickness with that mass: 26.32 nm
Mobility, rough: 8000 cm^2/Vs
Scattering time: 0.305 ps
Broadening hbar/tau: 2.16 meV
Relative permittivity, rough: 12.9
At 1e+11 1/cm^2, lowest fraction, flat film: 0.685
At 1e+11 1/cm^2, potential drop: 17.9 meV
At 1e+11 1/cm^2, first spacing with tilt: 26.37 meV
At 1e+12 1/cm^2, lowest fraction, flat film: 0.629
At 1e+12 1/cm^2, potential drop: 179.0 meV
At 1e+12 1/cm^2, first spacing with tilt: 53.39 meV
all tests passed
```
